# Fractional-order rods from one flat layer and from two reconstructed layers: a program that tests the result

```python
"""Fractional-order surface rods: one flat reconstructed layer against two.

Result under test (kinematical scattering, one element):
  one flat layer : I = f^2 exp(-2 W1), no oscillation in qz
  two layers     : I = f^2 exp(-W1-W2) * 2 [cosh(W1-W2) + s cos(qz d)]
f  = atomic form factor, W = q^2 u^2 / 2, u = rms displacement on one axis,
d  = height difference of the layers, s = +1 or -1 = ratio of in-plane sums.
Model surfaces: fcc(110) missing-row (1x2) and (1x3), lengths in nm.
Rod (h, K) is in units of the (1x1) surface cell; K is fractional.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, simpson, quad
from scipy.interpolate import CubicSpline
from scipy.signal import argrelmin

# ---------------------------------------------------------------- inputs
Z = 79
a = 0.408                          # cubic lattice constant, nm
ax, ay = a / np.sqrt(2), a         # surface cell along and across the rows
d_bulk = a / (2 * np.sqrt(2))      # bulk layer spacing
contraction = 0.10
d = (1 - contraction) * d_bulk     # first layer spacing
U = (0.012, 0.010, 0.009)          # rms displacement; last one for all deeper
qz = np.linspace(1.0, 80.0, 7901)  # nm^-1

# ------------------------------------- Thomas-Fermi atom, variable t=sqrt(x)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
a_tf = 0.5 * (3 * np.pi / 4) ** (2 / 3) * bohr / Z ** (1 / 3)


def tf_rhs(t, y):
    return np.vstack([2 * t * y[1], 2 * np.maximum(y[0], 0) ** 1.5])


t0 = np.linspace(0, 12, 600)
guess = np.vstack([(1 + t0**2 / 5.24) ** -3,
                   -3 / 5.24 * (1 + t0**2 / 5.24) ** -4])
tf = solve_bvp(tf_rhs, lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
               t0, guess, tol=1e-7, max_nodes=50000)
assert tf.success
t = np.linspace(0, 12, 6001)
phi = np.maximum(tf.sol(t)[0], 0)


def f_from_density(q):
    x = q * a_tf * t**2
    return Z * simpson(2 * t**2 * phi**1.5 * np.sinc(x / np.pi), x=t)


def f_from_potential(q):
    k = q * a_tf
    return Z * (1 - k * simpson(phi * np.sin(k * t**2) * 2 * t, x=t))


for q_test in (20.0, 40.0, 85.0):
    assert abs(f_from_density(q_test) - f_from_potential(q_test)) < 2e-3 * Z
assert abs(f_from_density(0.0) / Z - 1) < 0.01
q_nodes = np.linspace(0, 100, 201)
form = CubicSpline(q_nodes, [f_from_density(q) for q in q_nodes])


# ---------------------------------------------------- explicit sum of atoms
def q_parallel(h, K):
    return 2 * np.pi * np.hypot(h / ax, K / ay)


def q_total(h, K, qz):
    return np.sqrt(q_parallel(h, K) ** 2 + qz**2)


def damping(h, K, qz, u):
    return 0.5 * q_total(h, K, qz) ** 2 * u**2


def atom_sum(period, missing, h, K, qz, spacing=d, u=U, shifts=None,
             n_layers=6):
    """Intensity per supercell; shifts[(layer,row)] = (dy, dz) in nm."""
    shifts = shifts or {}
    qz = np.asarray(qz, float)
    total = np.zeros(qz.shape, complex)
    nx, ny = 2, 2
    for layer in range(n_layers):
        z = spacing if layer == 0 else -(layer - 1) * d_bulk
        offset = 0.5 * (layer % 2)
        weight = np.exp(-damping(h, K, qz, u[min(layer, len(u) - 1)]))
        for row in range(period * ny):
            if (layer, row % period) in missing:
                continue
            dy, dz = shifts.get((layer, row % period), (0.0, 0.0))
            for col in range(nx):
                plane = h * (col + offset) + K * (row + offset + dy / ay)
                total += weight * np.exp(1j * (2 * np.pi * plane
                                               + qz * (z + dz)))
    return np.abs(form(q_total(h, K, qz)) * total / (nx * ny)) ** 2


def envelope(h, K, qz, u1, u2):
    return form(q_total(h, K, qz)) ** 2 * np.exp(
        -damping(h, K, qz, u1) - damping(h, K, qz, u2))


def minima(intensity):
    return qz[argrelmin(intensity)[0]]


ONE = {(0, 1)}                       # (1x2): alternate top rows missing
TWO = {(0, 1), (0, 2), (1, 1)}       # (1x3): rows missing in two layers
rod1, rodA, rodB = (1, 3 / 2), (1, 4 / 3), (1, 5 / 3)

# a full undistorted crystal has nothing on fractional rods
assert np.max(atom_sum(3, set(), *rodA, qz)) < 1e-18 * Z**2

# one flat layer: constant after division by the smooth factors, monotone
I1 = atom_sum(2, ONE, *rod1, qz)
R1 = I1 / envelope(*rod1, qz, U[0], U[0])
assert np.max(np.abs(R1 - 1)) < 1e-10
assert np.all(np.diff(I1) < 0) and len(minima(I1)) == 0


# two layers: explicit atoms against the interference formula
def two_layer_R(h, K, qz):
    s = (-1) ** (h + round(3 * K) + 1)
    dW = damping(h, K, qz, U[0]) - damping(h, K, qz, U[1])
    return 2 * (np.cosh(dW) + s * np.cos(qz * d))


for rod in (rodA, rodB, (0, 1 / 3), (0, 2 / 3), (2, 4 / 3)):
    R = atom_sum(3, TWO, *rod, qz) / envelope(*rod, qz, U[0], U[1])
    assert np.max(np.abs(R - two_layer_R(*rod, qz))) < 1e-9
IA = atom_sum(3, TWO, *rodA, qz)
IB = atom_sum(3, TWO, *rodB, qz)
minA, minB = minima(IA), minima(IB)
assert len(minA) == 2 and len(minB) == 1
assert np.allclose(minA, np.array([1, 3]) * np.pi / d, atol=0.05)
assert np.allclose(minB, 2 * np.pi / d, atol=0.05)
d_found = 2 * np.pi / (minA[1] - minA[0])
assert abs(d_found / d - 1) < 2e-3

# contrast: scan the layer spacing at fixed qz, compare with sech(W1-W2)
q2 = 3 * np.pi / d
scan = [float(atom_sum(3, TWO, *rodA, q2, spacing=s))
        for s in np.linspace(0, 2 * np.pi / q2, 41)]
contrast_scan = (max(scan) - min(scan)) / (max(scan) + min(scan))
dW2 = damping(*rodA, q2, U[0]) - damping(*rodA, q2, U[1])
assert abs(contrast_scan - 1 / np.cosh(dW2)) < 1e-9

# Gaussian thermal average from its definition
average = quad(lambda v: np.exp(-v * v / 2) / np.sqrt(2 * np.pi)
               * np.cos(q2 * U[0] * v), -10, 10)[0]
assert abs(average - np.exp(-0.5 * (q2 * U[0]) ** 2)) < 1e-9

# two reconstructed layers WITHOUT fringes: equal heights, or S2 = 0
same = (0.01,)
R_flat = atom_sum(3, TWO, *rodA, qz, spacing=0.0, u=same) \
    / envelope(*rodA, qz, 0.01, 0.01)
assert np.ptp(R_flat) < 1e-9 and abs(R_flat[0] - 4) < 1e-9
silent = {(0, 1), (0, 2), (0, 3), (1, 1), (1, 3)}
R_silent = atom_sum(4, silent, 1, 5 / 4, qz) \
    / envelope(1, 5 / 4, qz, U[0], U[0])
assert np.max(np.abs(R_silent - 1)) < 1e-9
# the same surface does show fringes on a rod where both layers contribute
R_loud = atom_sum(4, silent, 1, 3 / 2, qz) \
    / envelope(1, 3 / 2, qz, U[0], U[1])
assert np.ptp(R_loud) > 1

# ------------------------------------------------------- neglected effects
w, p = 0.01, 0.005                  # buckling and pairing half-amplitudes
buckle2 = {(2, 0): (0, -w), (2, 1): (0, w)}
buckle3 = {(2, 0): (0, -w), (2, 1): (0, w / 2), (2, 2): (0, w / 2)}
pair2 = {(1, 0): (-p, 0), (1, 1): (p, 0)}
I_buckled = atom_sum(2, ONE, *rod1, qz, shifts=buckle2)
R_buckled = I_buckled / envelope(*rod1, qz, U[0], U[0])
r = np.exp(damping(*rod1, qz, U[0]) - damping(*rod1, qz, U[2]))
D = d + d_bulk
sw = np.sin(qz * w)
assert np.max(np.abs(R_buckled - (1 - 4 * r * sw * np.sin(qz * D)
                                  + 4 * r**2 * sw**2))) < 1e-9
R_zero = float(atom_sum(2, ONE, *rod1, 0.0, shifts=buckle2)
               / envelope(*rod1, 0.0, U[0], U[0]))
assert abs(R_zero - 1) < 1e-9
R_paired = atom_sum(2, ONE, *rod1, qz, shifts=pair2) \
    / envelope(*rod1, qz, U[0], U[0])
minA_buckled = minima(atom_sum(3, TWO, *rodA, qz, shifts=buckle3))

r_e = const.physical_constants["classical electron radius"][0] * 1e9
k_c = np.sqrt(4 * np.pi * r_e * 4 * Z / a**3)
q1 = np.pi / d
k_out = q1 - k_c
refraction_shift = q1 - np.sqrt(k_out**2 - k_c**2)
layer_amplitude = 4 * np.pi * r_e * float(form(q1)) / (q1 * ax * ay)

# smallest photon energy reaching the rod end at grazing incidence
qp = q_parallel(*rodA)
k_min = (qp**2 + qz[-1] ** 2) / (2 * qp)
assert abs(np.hypot(qp - k_min, qz[-1]) - k_min) < 1e-9
energy = const.hbar * const.c * k_min * 1e9 / const.e / 1e3


# ---------------------------------------------------------------- printout
def listing(values):
    return ", ".join(f"{v:.2f}" for v in values) if len(values) else "none"


print(f"atomic number {Z}; lattice constant {a:.3f} nm")
print(f"surface cell {ax:.4f} nm x {ay:.4f} nm")
print(f"bulk layer spacing {d_bulk:.4f} nm; contraction {contraction:.0%}")
print(f"first layer spacing d = {d:.4f} nm")
print("rms displacement, layers 1, 2, deeper (nm):", *U)
print(f"Thomas-Fermi length {a_tf:.5f} nm")
print(f"q_par of rods (1,3/2), (1,4/3), (1,5/3): {q_parallel(*rod1):.2f}, "
      f"{qp:.2f}, {q_parallel(*rodB):.2f} nm^-1")
print(f"qz range {qz[0]:.0f} to {qz[-1]:.0f} nm^-1")
print(f"least photon energy at grazing incidence for end of rod (1,4/3): {energy:.1f} keV")
print("I in electrons^2 per supercell; R = I/(smooth factors)")
print("qz(nm^-1) f(1,3/2) I(1,3/2)  R   I(1,4/3)  R   I(1,5/3)  R")
for n in range(1, 7):
    q = n * np.pi / (2 * d)
    i1 = float(atom_sum(2, ONE, *rod1, q))
    iA = float(atom_sum(3, TWO, *rodA, q))
    iB = float(atom_sum(3, TWO, *rodB, q))
    print(f"{q:8.2f} {float(form(q_total(*rod1, q))):8.2f} {i1:8.1f} "
          f"{i1 / envelope(*rod1, q, U[0], U[0]):6.4f} {iA:8.2f} "
          f"{iA / envelope(*rodA, q, U[0], U[1]):6.4f} {iB:8.2f} "
          f"{iB / envelope(*rodB, q, U[0], U[1]):6.4f}")
print(f"spread of R, one flat layer: {np.ptp(R1):.1e}")
print(f"pi/d = {np.pi / d:.2f} nm^-1; period 2pi/d = {2*np.pi/d:.2f} nm^-1")
print("minima of I, rod (1,3/2), one layer:", listing(minima(I1)))
print("minima of I, rod (1,4/3), nm^-1:", listing(minA))
print("minima of I, rod (1,5/3), nm^-1:", listing(minB))
print(f"d from spacing of minima: {d_found:.4f} nm")
print(f"W1-W2 at qz = 3pi/d, rod (1,4/3): {dW2:.4f}")
print(f"contrast there, from scan of d: {contrast_scan:.4f}")
print(f"two layers at equal height: R = {R_flat.mean():.4f}, "
      f"spread {np.ptp(R_flat):.1e}")
print(f"second layer silent on rod (1,5/4): R = {R_silent.mean():.4f}, "
      f"spread {np.ptp(R_silent):.1e}")
print("NEGLECTED EFFECTS")
low = qz <= q1
print(f"third-layer buckling (down under top rows) +-{w} nm, (1x2) rod (1,3/2):")
print(f"  R at qz=0: {R_zero:.4f}; R for qz<=pi/d: "
      f"{R_buckled[low].min():.3f} to {R_buckled[low].max():.3f}")
print(f"  R over whole range: {R_buckled.min():.3f} to "
      f"{R_buckled.max():.3f}")
print("  minima of I (nm^-1):", listing(minima(I_buckled)))
print("like buckling (-w,+w/2,+w/2), (1x3) rod (1,4/3):")
print("  minima of I (nm^-1):", listing(minA_buckled))
print(f"second-layer pairing toward top rows +-{p} nm, (1x2): R {R_paired.min():.3f} to "
      f"{R_paired.max():.3f}")
print(f"refraction shift of qz at pi/d, critical incidence: "
      f"{refraction_shift:.3f} nm^-1")
print(f"specular amplitude scattered by one full layer at pi/d: "
      f"{layer_amplitude:.1e}")
Wsum = damping(*rodA, q2, U[0]) + damping(*rodA, q2, U[1])
print("heating 300 to 600 K (u^2 doubled), rod (1,4/3), qz = 3pi/d:")
print(f"  thermal factor exp(-W1-W2): {np.exp(-Wsum):.3f} to "
      f"{np.exp(-2 * Wsum):.3f}")
print(f"  contrast: {1 / np.cosh(dW2):.4f} to {1 / np.cosh(2 * dW2):.4f}")
print("all assertions hold")
```

Running it gives:

```
atomic number 79; lattice constant 0.408 nm
surface cell 0.2885 nm x 0.4080 nm
bulk layer spacing 0.1442 nm; contraction 10%
first layer spacing d = 0.1298 nm
rms displacement, layers 1, 2, deeper (nm): 0.012 0.01 0.009
Thomas-Fermi length 0.01092 nm
q_par of rods (1,3/2), (1,4/3), (1,5/3): 31.75, 29.93, 33.66 nm^-1
qz range 1 to 80 nm^-1
least photon energy at grazing incidence for end of rod (1,4/3): 24.0 keV
I in electrons^2 per supercell; R = I/(smooth factors)
qz(nm^-1) f(1,3/2) I(1,3/2)  R   I(1,4/3)  R   I(1,5/3)  R
   12.10    59.09   2957.4 1.0000  6364.84 2.0005  5766.23 2.0008
   24.20    55.70   2466.2 1.0000     2.83 0.0011  9765.54 4.0014
   36.30    51.38   1888.9 1.0000  4127.39 2.0024  3827.01 2.0029
   48.40    46.95   1360.6 1.0000  6053.88 4.0051     8.27 0.0058
   60.50    42.77    934.2 1.0000  2140.07 2.0101  2018.33 2.0111
   72.60    39.00    615.8 1.0000    13.36 0.0184  2762.82 4.0199
spread of R, one flat layer: 4.4e-14
pi/d = 24.20 nm^-1; period 2pi/d = 48.40 nm^-1
minima of I, rod (1,3/2), one layer: none
minima of I, rod (1,4/3), nm^-1: 24.20, 72.59
minima of I, rod (1,5/3), nm^-1: 48.39
d from spacing of minima: 0.1298 nm
W1-W2 at qz = 3pi/d, rod (1,4/3): 0.1357
contrast there, from scan of d: 0.9909
two layers at equal height: R = 4.0000, spread 9.5e-14
second layer silent on rod (1,5/4): R = 1.0000, spread 4.8e-14
NEGLECTED EFFECTS
third-layer buckling (down under top rows) +-0.01 nm, (1x2) rod (1,3/2):
  R at qz=0: 1.0000; R for qz<=pi/d: 0.748 to 1.869
  R over whole range: 0.011 to 5.694
  minima of I (nm^-1): 7.36, 28.88, 51.55, 74.43
like buckling (-w,+w/2,+w/2), (1x3) rod (1,4/3):
  minima of I (nm^-1): 25.59, 53.12, 73.16
second-layer pairing toward top rows +-0.005 nm, (1x2): R 0.541 to 1.558
refraction shift of qz at pi/d, critical incidence: 0.409 nm^-1
specular amplitude scattered by one full layer at pi/d: 8.1e-04
heating 300 to 600 K (u^2 doubled), rod (1,4/3), qz = 3pi/d:
  thermal factor exp(-W1-W2): 0.471 to 0.222
  contrast: 0.9909 to 0.9643
all assertions hold
```
